# Classical Vacancy Formation Entropy in a Local Einstein Model of Silicon: a numerical check

```python
"""Vacancy formation entropy in a diamond-structure crystal.

Result under test: with central nearest-neighbour springs at natural length,
each atom vibrating alone among fixed neighbours (local Einstein model), and
classical statistics, the vibrational formation entropy is 4 k ln 2.
The removed atom is returned to a bulk-like site.

Symbols: K spring stiffness, M atomic mass, d bond length, a lattice parameter,
w0 bulk Einstein frequency, x = hbar w0/(kT), E_f static formation energy.
Lengths in nm, energies in eV, entropies in units of k.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.special import gammaln

K = 1000.0            # eV/nm^2, rough silicon regime
MASS_U = 28.0         # u
A_LATT = 0.54         # nm
E_FORM = 4.0          # eV
T_HOT = 1500.0        # K
T_ROOM = 300.0        # K
BEND = 0.07           # bending stiffness divided by K, rough
KB = const.k / const.e
BOND = A_LATT * np.sqrt(3) / 4
TETRA = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
UNIT = TETRA / np.sqrt(3)
TARGET = 4 * np.log(2)


def spring_energy(u, directions):
    """Energy of one atom displaced by u, true bond lengths, fixed neighbours."""
    total = 0.0
    for e in directions:
        length = np.sqrt(np.sum((BOND * e - u) ** 2, axis=-1))
        total = total + 0.5 * K * (length - BOND) ** 2
    return total


def numerical_force_and_stiffness(directions, h=1e-4):
    steps = h * np.eye(3)
    force = np.array([-(spring_energy(s, directions)
                        - spring_energy(-s, directions)) / (2 * h)
                      for s in steps])
    stiff = np.zeros((3, 3))
    for i, j in itertools.product(range(3), repeat=2):
        p, q = steps[i], steps[j]
        stiff[i, j] = (spring_energy(p + q, directions)
                       - spring_energy(p - q, directions)
                       - spring_energy(q - p, directions)
                       + spring_energy(-p - q, directions)) / (4 * h * h)
    return force, stiff


def boltzmann_integral(temperature, directions, lost_bond):
    """Return ln Z and configurational entropy/k of one atom (3D quadrature).
    The atom stays on its own side of the plane of its other three partners
    if a bond is lost."""
    kt = KB * temperature
    sigma = np.sqrt(3 * kt / (4 * K))
    axis = UNIT[0]
    side1 = np.array([0, 1, -1]) / np.sqrt(2)
    side2 = np.cross(axis, side1)
    nodes, weights = np.polynomial.legendre.leggauss(64)
    reach = 14 * sigma if lost_bond else 7 * sigma
    low = max(-reach, -BOND / 3) if lost_bond else -reach
    s = 0.5 * (reach - low) * nodes + 0.5 * (reach + low)
    ws = 0.5 * (reach - low) * weights
    t, wt = 7 * sigma * nodes, 7 * sigma * weights
    S, P, Q = np.meshgrid(s, t, t, indexing="ij")
    u = S[..., None] * axis + P[..., None] * side1 + Q[..., None] * side2
    v = spring_energy(u, directions) / kt
    w = ws[:, None, None] * wt[None, :, None] * wt[None, None, :] * np.exp(-v)
    z = w.sum()
    return np.log(z), np.log(z) + (w * v).sum() / z


def lattice_hessian(cells, bend=0.0, vacancy=False, back_scale=1.0):
    """Force-constant matrix / K of a periodic cubic supercell.
    Atom 0 is removed if vacancy is true; back_scale multiplies the remaining
    bonds of its four neighbours."""
    size = 4 * cells
    sites, signs = [], []
    fcc = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
    for cell in itertools.product(range(cells), repeat=3):
        for b in fcc:
            for shift, sign in ((0, 1), (1, -1)):
                sites.append(tuple((4 * c + x + shift) % size
                                   for c, x in zip(cell, b)))
                signs.append(sign)
    index = {p: i for i, p in enumerate(sites)}
    near = [[index[tuple((np.array(p) + sg * t) % size)] for t in TETRA]
            for p, sg in zip(sites, signs)]
    n = len(sites)
    hess = np.zeros((3 * n, 3 * n))

    def add(atoms, vectors, weight):
        if vacancy and 0 in atoms:
            return
        idx = np.concatenate([np.arange(3 * m, 3 * m + 3) for m in atoms])
        row = np.concatenate(vectors)
        hess[np.ix_(idx, idx)] += weight * np.outer(row, row)

    for c in range(n):
        e = signs[c] * UNIT
        if signs[c] == 1:
            for m in range(4):
                j = near[c][m]
                back = c in near[0] or j in near[0]
                add([c, j], [-e[m], e[m]], back_scale if back else 1.0)
        if bend > 0:
            for m, q in itertools.combinations(range(4), 2):
                add([c, near[c][m], near[c][q]],
                    [-(e[m] + e[q]), e[q], e[m]], bend)
    return hess[3:, 3:] if vacancy else hess


def local_formation_entropy(perfect, defect):
    """Classical formation entropy/k from the 3x3 on-site blocks only."""
    def log_blocks(h):
        return sum(np.linalg.slogdet(h[i:i + 3, i:i + 3])[1]
                   for i in range(0, len(h), 3))
    n = len(perfect) // 3
    return 0.5 * ((n - 1) / n * log_blocks(perfect) - log_blocks(defect))


def full_formation_entropy(perfect, defect):
    """Classical formation entropy/k from all coupled modes but translations."""
    def log_pseudo_det(h):
        n = len(h) // 3
        shifted = h + np.kron(np.ones((n, n)) / n, np.eye(3))
        # Cholesky succeeds only for a mechanically stable lattice
        return 2 * np.log(np.diag(np.linalg.cholesky(shifted))).sum()
    ratio = (len(defect) - 3) / (len(perfect) - 3)
    return 0.5 * (ratio * log_pseudo_det(perfect) - log_pseudo_det(defect))


def level_sum(x):
    """ln Z and entropy/k of an oscillator from its levels, x = hbar w/(kT)."""
    levels = (np.arange(6000) + 0.5) * x
    w = np.exp(-levels)
    z = w.sum()
    return np.log(z), np.log(z) + (w * levels).sum() / z


# On-site stiffness and force from true-length springs
force4, stiff4 = numerical_force_and_stiffness(UNIT)
force3, stiff3 = numerical_force_and_stiffness(UNIT[1:])
eig4 = np.linalg.eigvalsh(stiff4) / K
eig3, vec3 = np.linalg.eigh(stiff3)
eig3 = eig3 / K
assert np.allclose(eig4, 4 / 3, atol=1e-4)
assert np.allclose(eig3, [1 / 3, 4 / 3, 4 / 3], atol=1e-4)
assert abs(abs(vec3[:, 0] @ UNIT[0]) - 1) < 1e-5
# differencing error of a force is of order K h^2/d, about 5e-5 eV/nm
assert np.max(np.abs(force3)) < 1e-3 and np.max(np.abs(force4)) < 1e-3

# Formation entropy from an explicit lattice
perfect64 = lattice_hessian(2)
defect64 = lattice_hessian(2, vacancy=True)
s_lattice = local_formation_entropy(perfect64, defect64)
assert abs(s_lattice - TARGET) < 1e-9

# Phase-space integral at low temperature, where the energy is nearly harmonic
lnz4, s4 = boltzmann_integral(1.0, UNIT, False)
lnz3, s3 = boltzmann_integral(1.0, UNIT[1:], True)
s_cold_integral = s3 - s4
assert abs(s_cold_integral - np.log(2)) < 3e-3
assert abs((lnz3 - lnz4) - np.log(2)) < 3e-3

# Zero modes of the coupled lattice with central springs only
zeros_perfect = int(np.sum(np.linalg.eigvalsh(perfect64) < 1e-9))
zeros_defect = int(np.sum(np.linalg.eigvalsh(defect64) < 1e-9))
assert zeros_perfect == 64 + 1 and zeros_defect == 64 + 1

# Frequencies and quantum statistics
k_si = K * const.e / 1e-18
omega0 = np.sqrt(eig4.mean() * k_si / (MASS_U * const.atomic_mass))
hw0 = const.hbar * omega0 / const.e
hw_soft = hw0 * np.sqrt(eig3[0] / eig4.mean())
quantum = {}
for temp in (T_ROOM, T_HOT):
    x = hw0 / (KB * temp)
    lz0, se0 = level_sum(x)
    lz1, se1 = level_sum(hw_soft / (KB * temp))
    y = x / 4
    quantum[temp] = (x, 4 * (se1 - se0), -4 * KB * temp * (lz1 - lz0))
    assert abs(quantum[temp][1]
               - 4 * (np.log(2 * np.cosh(y)) - y * np.tanh(y))) < 1e-4
    assert abs(quantum[temp][2]
               + 4 * KB * temp * np.log(2 * np.cosh(y))) < 1e-5
x_hot, s_hot, f_hot = quantum[T_HOT]
assert abs(s_hot - (TARGET - x_hot ** 2 / 8)) < 2e-4
lz0, se0 = level_sum(hw0 / (KB * 5.0))
lz1, se1 = level_sum(hw_soft / (KB * 5.0))
f_cold = -4 * KB * 5.0 * (lz1 - lz0)
assert abs(f_cold + hw0) < 1e-5 and abs(4 * (se1 - se0)) < 1e-6
s_bulk_atom = 3 * (1 - np.log(x_hot))
assert abs(s_bulk_atom - 3 * level_sum(x_hot)[1]) < 3 * x_hot ** 2 / 20

# Concentration law by direct minimization, at an easily counted density
atoms, e_over_kt = 10 ** 6, 8.0
n_vac = np.arange(1, 20000)
free = (n_vac * (e_over_kt - s_lattice)
        - (gammaln(atoms + n_vac + 1) - gammaln(atoms + 1)
           - gammaln(n_vac + 1)))
n_best = n_vac[np.argmin(free)]
c_best = n_best / (atoms + n_best)
c_law = 16 * np.exp(-e_over_kt)
assert abs(c_best / c_law - 1) < 1e-3

# Example density
kt_hot = KB * T_HOT
site_density = 8 / (A_LATT * 1e-7) ** 3
density_bare = site_density * np.exp(-E_FORM / kt_hot)
density = density_bare * np.exp(s_lattice)

# Neglected effects
lnz4h, s4h = boltzmann_integral(T_HOT, UNIT, False)
lnz3h, s3h = boltzmann_integral(T_HOT, UNIT[1:], True)
s_anharmonic = 4 * (s3h - s4h)
factor_anharmonic = np.exp(4 * (lnz3h - lnz4h))
barrier = spring_energy(-BOND / 3 * UNIT[0], UNIT[1:])
s_soft_back = local_formation_entropy(
    perfect64, lattice_hessian(2, vacancy=True, back_scale=0.9))
full, local_bend = {}, {}
for cells in (2, 3, 4):
    p = lattice_hessian(cells, bend=BEND)
    v = lattice_hessian(cells, bend=BEND, vacancy=True)
    assert np.max(np.abs(p.reshape(len(p), -1, 3).sum(axis=1))) < 1e-10
    assert np.max(np.abs(v.reshape(len(v), -1, 3).sum(axis=1))) < 1e-10
    full[8 * cells ** 3] = full_formation_entropy(p, v)
    local_bend[8 * cells ** 3] = local_formation_entropy(p, v)
assert abs(full[512] - full[216]) < 0.3
assert abs(local_bend[512] - local_bend[64]) < 1e-8

print(f"Spring stiffness K: {K:.0f} eV/nm^2 = {k_si:.1f} N/m")
print(f"Atomic mass: {MASS_U:.0f} u")
print(f"Lattice parameter: {A_LATT:.2f} nm; bond: {BOND:.4f} nm")
print(f"Static formation energy: {E_FORM:.1f} eV")
print(f"Temperature: {T_HOT:.0f} K; kT: {kt_hot:.4f} eV")
print("Bulk stiffness / K:", np.round(eig4, 4))
print("Stiffness beside vacancy / K:", np.round(eig3, 4))
print(f"Bulk mode energy: {1000 * hw0:.2f} meV")
print(f"Softened mode energy: {1000 * hw_soft:.2f} meV")
print(f"Bulk frequency: {omega0 / (2e12 * np.pi):.2f} THz")
print(f"Formation entropy, 64-site lattice: {s_lattice:.6f} k")
print(f"4 ln 2: {TARGET:.6f}")
print(f"Formation entropy: {1000 * KB * s_lattice:.4f} meV/K")
print(f"Gain per neighbour, integral at 1 K: {s_cold_integral:.5f} k")
print(f"ln 2: {np.log(2):.5f}")
print(f"Classical entropy of a bulk atom: {s_bulk_atom:.3f} k")
print(f"T times formation entropy: {kt_hot * s_lattice:.4f} eV")
print(f"Entropy factor in concentration: {np.exp(s_lattice):.3f}")
print(f"Minimization test, vacancy fraction: {c_best:.6f}")
print(f"Law for the same case: {c_law:.6f}")
print(f"Site density: {site_density:.3e} cm^-3")
print(f"Vacancy density without entropy: {density_bare:.3e} cm^-3")
print(f"Vacancy density with 4 k ln 2: {density:.3e} cm^-3")
print(f"Zero modes, 64 atoms, central springs: {zeros_perfect}")
print(f"Zero modes with vacancy, 63 atoms: {zeros_defect}")
for temp in (T_HOT, T_ROOM):
    xq, sq, fq = quantum[temp]
    print(f"Quantum, {temp:.0f} K: x = {xq:.4f}, S_f = {sq:.4f} k, "
          f"F_vib = {fq:.4f} eV")
print(f"F_vib at 5 K: {1000 * f_cold:.2f} meV")
print(f"Barrier to pass the plane: {barrier:.4f} eV = "
      f"{barrier / kt_hot:.2f} kT")
print(f"S_f, true-length springs, no crossing, 1500 K: {s_anharmonic:.3f} k")
print(f"Concentration factor, same conditions: {factor_anharmonic:.2f}")
print(f"S_f, local model, back bonds 10% softer: {s_soft_back:.3f} k")
print(f"Orientation entropy, three axes: {np.log(3):.3f} k")
print(f"Bending stiffness / K: {BEND:.2f}")
print(f"S_f, local model with bending: {local_bend[512]:.3f} k")
for n_atoms, value in full.items():
    print(f"S_f, coupled modes with bending, {n_atoms} sites: {value:.3f} k")
print("finished without a failed check")
```

Running it gives:

```
Spring stiffness K: 1000 eV/nm^2 = 160.2 N/m
Atomic mass: 28 u
Lattice parameter: 0.54 nm; bond: 0.2338 nm
Static formation energy: 4.0 eV
Temperature: 1500 K; kT: 0.1293 eV
Bulk stiffness / K: [1.3333 1.3333 1.3333]
Stiffness beside vacancy / K: [0.3333 1.3333 1.3333]
Bulk mode energy: 44.62 meV
Softened mode energy: 22.31 meV
Bulk frequency: 10.79 THz
Formation entropy, 64-site lattice: 2.772589 k
4 ln 2: 2.772589
Formation entropy: 0.2389 meV/K
Gain per neighbour, integral at 1 K: 0.69325 k
ln 2: 0.69315
Classical entropy of a bulk atom: 6.191 k
T times formation entropy: 0.3584 eV
Entropy factor in concentration: 16.000
Minimization test, vacancy fraction: 0.005367
Law for the same case: 0.005367
Site density: 5.081e+22 cm^-3
Vacancy density without entropy: 1.847e+09 cm^-3
Vacancy density with 4 k ln 2: 2.955e+10 cm^-3
Zero modes, 64 atoms, central springs: 65
Zero modes with vacancy, 63 atoms: 65
Quantum, 1500 K: x = 0.3452, S_f = 2.7578 k, F_vib = -0.3603 eV
Quantum, 300 K: x = 1.7258, S_f = 2.4323 k, F_vib = -0.0810 eV
F_vib at 5 K: -44.62 meV
Barrier to pass the plane: 0.2682 eV = 2.08 kT
S_f, true-length springs, no crossing, 1500 K: 3.343 k
Concentration factor, same conditions: 23.98
S_f, local model, back bonds 10% softer: 3.873 k
Orientation entropy, three axes: 1.099 k
Bending stiffness / K: 0.07
S_f, local model with bending: 2.613 k
S_f, coupled modes with bending, 64 sites: 3.255 k
S_f, coupled modes with bending, 216 sites: 3.373 k
S_f, coupled modes with bending, 512 sites: 3.404 k
finished without a failed check
```
